# Maxwell–Calladine count at each wavevector and zero-mode lines of kagome

## What goes wrong with the plain count

A network of $N$ point masses in $d$ dimensions has $dN$ degrees of freedom. If each of its $N_B$ springs removes one of them, $dN-N_B$ motions should cost no energy. For a periodic kagome lattice of $6\times6$ cells this gives $216-216=0$. The spring energy of that lattice nevertheless has 18 zero-frequency modes, of which two are translations.

The fault is the assumption that the springs impose independent constraints. Each redundant constraint leaves one more motion free, and also permits a set of bond tensions that balances on every site. The corrected count is derived below at each wavevector. It fixes only the difference between the number of zero modes and the number of balanced tension sets; where in the Brillouin zone the zero modes lie must then be found from the rank of the constraints at each wavevector.

## Simplest case: a ring in one dimension

Take equal masses at spacing $a$ on a line, joined by equal springs and closed periodically. Each cell has one degree of freedom and one bond. For displacements $u\,e^{iqja}$, the extension of the bond from site $j$ to site $j+1$ is

$$
u e^{iq(j+1)a}-u e^{iqja}=e^{iqja}\,(e^{iqa}-1)\,u .
$$

The factor $C(q)=e^{iqa}-1$ vanishes at $q=0$, where the chain translates freely. At the same $q$ a uniform tension balances, since every site is pulled equally to left and right. So there is one zero mode and one state of balanced tension; their difference is $1-1=0$, the number of degrees of freedom minus bonds. At any other $q$ in the zone there is neither, and the difference is again zero.

As a check, cut one spring. The chain now has one bond fewer than it has masses. Translation survives, but a tension can no longer balance at the free ends: the difference is $1-0=1$, as the count requires.

## General network: conventions

Let a cell contain $n$ masses and $n_b$ central-force springs. Every spring is at its natural length in the reference state, all stiffnesses $k_b$ and masses are positive, and the motion is treated to linear order.

Bond $b$ runs from site $s$ in cell $\mathbf R$ to site $s'$ in cell $\mathbf R+\mathbf R_b$, with length $\ell_b$ and unit vector $\hat{\mathbf n}_b$. Let $\boldsymbol\Delta$ be the displacement of its end minus that of its start, with parts $\Delta_\parallel$ along $\hat{\mathbf n}_b$ and $\Delta_\perp$ across it. The new length is

$$
\sqrt{(\ell_b+\Delta_\parallel)^2+\Delta_\perp^2}
=\ell_b+\Delta_\parallel+\frac{\Delta_\perp^2}{2\ell_b}+\dots
\tag{1}
$$

To first order the extension is $\Delta_\parallel=\hat{\mathbf n}_b\cdot\boldsymbol\Delta$. With displacements $\mathbf u_s e^{i\mathbf q\cdot\mathbf R}$, and the common factor $e^{i\mathbf q\cdot\mathbf R}$ removed,

$$
x_b=\hat{\mathbf n}_b\cdot\left(\mathbf u_{s'}e^{i\mathbf q\cdot\mathbf R_b}-\mathbf u_s\right),
\qquad x=C(\mathbf q)\,u .
\tag{2}
$$

The compatibility matrix $C$ has $n_b$ rows and $dn$ columns.

Now give the bonds tensions $\tau_b e^{i\mathbf q\cdot\mathbf R}$, positive when the bond pulls its ends together. Bond $b$ exerts the force $+\hat{\mathbf n}_b\tau_b$ on its start. The copy that ends on site $s'$ of cell $\mathbf R$ starts in cell $\mathbf R-\mathbf R_b$, so it exerts $-\hat{\mathbf n}_b\tau_b e^{-i\mathbf q\cdot\mathbf R_b}$ there. In (2) the corresponding entries of $C$ are $-\hat{\mathbf n}_b$ and $+\hat{\mathbf n}_b e^{i\mathbf q\cdot\mathbf R_b}$. Conjugating and transposing them, then reversing the sign, gives the two force coefficients. Hence

$$
F=-C^\dagger(\mathbf q)\,\tau .
\tag{3}
$$

A state of self-stress is a solution of $C^\dagger\tau=0$. Let $N_s(\mathbf q)$ be the number of independent ones, and $N_0(\mathbf q)$ the number of independent zero-frequency modes, translations included. Both are complex dimensions at fixed $\mathbf q$.

## Zero frequency means zero extension

Hooke's law is $\tau=Kx$ with $K=\mathrm{diag}(k_b)$. By (2) and (3), the equation of motion with mass matrix $M$ is

$$
M\ddot u=-C^\dagger K C\,u .
$$

Set $w=M^{1/2}u$ and let it vary as $e^{-i\omega t}$. Then $\omega^2w=Dw$, with

$$
D=M^{-1/2}C^\dagger K C M^{-1/2}.
\tag{4}
$$

If $Dw=0$, then

$$
0=w^\dagger Dw=u^\dagger C^\dagger KCu=\sum_b k_b\,|(Cu)_b|^2 .
$$

Every term is non-negative and every $k_b$ is positive, so $Cu=0$. Conversely, $Cu=0$ gives $Dw=0$. Since $M^{1/2}$ is invertible,

$$
N_0(\mathbf q)=\dim\ker C(\mathbf q).
\tag{5}
$$

The masses and stiffnesses shift the nonzero frequencies but cannot change $N_0$.

## The count at each wavevector

Let $r(\mathbf q)$ be the rank of $C(\mathbf q)$, the dimension of the space of extensions that displacements can produce. The matrix acts on a space of dimension $dn$, so rank and nullity give

$$
N_0=dn-r .
$$

For the self-stresses, note that $C^\dagger\tau=0$ holds if and only if

$$
u^\dagger C^\dagger\tau=(Cu)^\dagger\tau=0\quad\text{for every }u .
$$

The self-stresses are thus the vectors orthogonal to all achievable extensions. Those extensions fill $r$ of the $n_b$ dimensions of bond space, which leaves

$$
N_s=n_b-r .
$$

Subtracting removes $r$:

$$
\boxed{N_0(\mathbf q)-N_s(\mathbf q)=dn-n_b .}
\tag{6}
$$

This is the Maxwell–Calladine count at fixed $\mathbf q$. The rank may change with $\mathbf q$, but then both numbers change together.

A periodic lattice of $N_c$ cells has $N_c$ allowed wavevectors. The Bloch transform is invertible and splits the full compatibility matrix into the blocks $C(\mathbf q)$. Summing (6) over them gives

$$
\sum_{\mathbf q}\left[N_0(\mathbf q)-N_s(\mathbf q)\right]=N_c(dn-n_b)=dN-N_B .
$$

The full matrix is real in real space, and a real matrix has the same rank over real and complex vectors. The totals therefore count real motions and real tensions too.

### Limits of the general result

Because $N_0$ and $N_s$ are non-negative, (6) implies $N_0\ge dn-n_b$ and $N_s\ge n_b-dn$. A honeycomb network in the plane has $dn=4$ and $n_b=3$, so it has at least one zero mode at every $\mathbf q$. At the generic wavevector tried numerically, $(N_0,N_s)=(1,0)$; at $\mathbf q=0$ the pair is $(2,1)$. A triangular network has $2-3=-1$, with pairs $(0,1)$ and $(2,3)$ at the same two points.

In three dimensions the nearest-neighbour simple cubic network has $3-3=0$. Its bonds lie along the axes, so $C$ is diagonal with entries $e^{i\mathbf q\cdot\mathbf a_i}-1$, where $\mathbf a_i$ are the cubic lattice vectors. Zero modes fill the planes where one such entry vanishes. At half a reciprocal vector along one axis the other two entries vanish, and the computed pair is $(2,2)$.

Equation (6) fixes a difference. When $dn=n_b$ it does not exclude zero modes, and finding them requires the rank of $C$.

## Kagome: the filaments separate

Let the kagome bond length be $\ell$ and define

$$
\mathbf e_1=(1,0),\quad
\mathbf e_2=\left(-\tfrac12,\tfrac{\sqrt3}{2}\right),\quad
\mathbf e_3=\left(-\tfrac12,-\tfrac{\sqrt3}{2}\right),
$$

so that $\mathbf e_1+\mathbf e_2+\mathbf e_3=0$. Put $A$ at the origin of the cell, $B$ at $\ell\mathbf e_1$ and $C$ at $\ell(\mathbf e_1+\mathbf e_2)$. The lattice vectors along the bond directions are $\mathbf a_i=2\ell\mathbf e_i$; any two of them generate the lattice.

The bonds form straight filaments: $ABAB\ldots$ along $\mathbf e_1$, $BCBC\ldots$ along $\mathbf e_2$ and $CACA\ldots$ along $\mathbf e_3$. Each cell has two bonds of each direction, so $dn=n_b=6$ and (6) gives $N_0=N_s$ at every $\mathbf q$.

Each site lies on two filaments. Replace the Cartesian components of its displacement by the projections on those two directions. For two unit vectors in the plane this change has a determinant equal to their cross product, here of magnitude $\sqrt3/2$. Collecting the three sites in one matrix $P$,

$$
|\det P|=\left(\frac{\sqrt3}{2}\right)^3=\frac{3\sqrt3}{8}.
\tag{7}
$$

So $P$ is invertible, and the six projections are valid coordinates. A bond along $\mathbf e_1$ involves only the projections $p_A=\mathbf e_1\cdot\mathbf u_A$ and $p_B=\mathbf e_1\cdot\mathbf u_B$.

It is convenient here to write displacements as $\mathbf u_s e^{i\mathbf q\cdot\mathbf r}$, with $\mathbf r$ the actual site position. This multiplies the columns of $C$ by phases and changes neither its rank nor its singular values. Define

$$
\theta_i=\ell\,\mathbf q\cdot\mathbf e_i=\tfrac12\mathbf q\cdot\mathbf a_i,
\qquad \theta_1+\theta_2+\theta_3=0 .
$$

The bond from $A$ at $\mathbf r$ to $B$ at $\mathbf r+\ell\mathbf e_1$ has extension

$$
p_Be^{i\mathbf q\cdot\mathbf r+i\theta_1}-p_Ae^{i\mathbf q\cdot\mathbf r}
=e^{i\mathbf q\cdot\mathbf r+i\theta_1/2}
\left(p_Be^{i\theta_1/2}-p_Ae^{-i\theta_1/2}\right).
$$

The prefactor is the phase at the bond midpoint and can be removed from that row of $C$. For the next bond, from $B$ to $A$, exchange the labels. The two extensions are given by $T_1(p_A,p_B)^T$; the other filaments have the same form, with site order $(B,C)$ and $(C,A)$:

$$
T_i=\begin{pmatrix}
-e^{-i\theta_i/2}&e^{i\theta_i/2}\\
e^{i\theta_i/2}&-e^{-i\theta_i/2}
\end{pmatrix},
\qquad
\det T_i=e^{-i\theta_i}-e^{i\theta_i}=-2i\sin\theta_i .
\tag{8}
$$

Thus, up to phases, $C=\mathrm{diag}(T_1,T_2,T_3)\,P$. The entries of $T_i$ have modulus one, so its rank is at least one. It loses one rank when $\sin\theta_i=0$ and none otherwise. Therefore

$$
N_0(\mathbf q)=N_s(\mathbf q)=\text{number of }i\text{ with }\sin\theta_i=0 .
\tag{9}
$$

The determinant records the same condition:

$$
|\det C|=\frac{3\sqrt3}{8}\prod_{i=1}^3 2|\sin\theta_i|
=3\sqrt3\,|\sin\theta_1\sin\theta_2\sin\theta_3| .
\tag{10}
$$

## Where the lines lie

Since $\theta_i=\mathbf q\cdot\mathbf a_i/2$, the zero modes occur at

$$
\boxed{\mathbf q\cdot\mathbf a_i=2\pi m,\qquad i=1,2,3,\quad m\text{ integer}.}
\tag{11}
$$

Let $\mathbf b_1,\mathbf b_2$ be the reciprocal vectors with $\mathbf b_i\cdot\mathbf a_j=2\pi\delta_{ij}$ for $i,j=1,2$. The line $\mathbf q\cdot\mathbf a_1=2\pi m$ is the line $\mathbf q\cdot\mathbf a_1=0$ shifted by $m\mathbf b_1$, so all values of $m$ describe the same modes. The line through the origin is perpendicular to $\mathbf a_1$ and contains $\mathbf b_2$. From $\mathbf a_2=(-\ell,\sqrt3\,\ell)$ we get $\mathbf b_2=(0,2\pi/(\sqrt3\,\ell))$. This is a shortest reciprocal vector, and its midpoint is the zone-edge point

$$
M=\left(0,\frac{\pi}{\sqrt3\,\ell}\right)=(0,\,1.8138)\,\ell^{-1}.
$$

The line is thus $\Gamma$–$M$ and its continuation. Threefold rotation gives the other two.

If two of the sines vanish, two of the $\theta_i$ are multiples of $\pi$. Their sum rule makes the third one a multiple of $\pi$ as well, and $\mathbf q$ is then a reciprocal vector. Hence $N_0=3$ at $\Gamma$, $N_0=1$ elsewhere on the lines and $N_0=0$ off them.

### Numbers at four points

Set all springs to $k$ and all masses to $m$, now a mass rather than an integer. Frequencies are in $\sqrt{k/m}$; the numerical check finds

- $\Gamma$: 0, 0, 0, 1.732, 1.732, 2.449
- halfway to $M$: 0, 0.618, 0.742, 1.618, 1.732, 2.334
- $M$: 0, 1.000, 1.126, 1.414, 1.732, 2.175
- $K$: 0.757, 0.757, 1.225, 1.225, 1.982, 1.982

The point $K=(2\pi/3,0)\,\ell^{-1}$ is off the lines. There $\theta_1=2\pi/3$ and $\theta_2=\theta_3=-\pi/3$, so each $\sin^2\theta_i=3/4$. Equations (4) and (10) give

$$
\det D=27\left(\frac km\right)^6\prod_i\sin^2\theta_i
=27\left(\frac34\right)^3\left(\frac km\right)^6
=11.39\left(\frac km\right)^6,
$$

in agreement with the determinant computed directly from the force constants.

## The modes in real space

On the line $\theta_1=0$, the null vector of $T_1$ is $p_A=p_B=1$. Away from $\Gamma$ and the reciprocal vectors equivalent to it, $T_2$ and $T_3$ are invertible, so the other four projections vanish. For site $A$, the conditions $\mathbf e_1\cdot\mathbf u_A=1$ and $\mathbf e_3\cdot\mathbf u_A=0$ give $u_x=1$ and $-\frac12-\frac{\sqrt3}{2}u_y=0$. For site $B$, the second condition is $\mathbf e_2\cdot\mathbf u_B=0$, or $-\frac12+\frac{\sqrt3}{2}u_y=0$. Thus

$$
\mathbf u_A=\left(1,-\frac1{\sqrt3}\right),\qquad
\mathbf u_B=\left(1,\frac1{\sqrt3}\right),\qquad
\mathbf u_C=0 .
\tag{12}
$$

This pattern does not depend on the position along the line. Since $\mathbf q$ is perpendicular to $\mathbf e_1$, the phase is constant along each horizontal filament and varies from one filament to the next. Superposing the allowed $\mathbf q$ on the line can therefore confine the motion to a single filament, using the same pattern at $\Gamma$.

The confined mode can be verified directly. Neighbours on the filament have equal displacement components along it, so their bonds do not stretch. Each moving site moves perpendicular to the other filament through it, so the crossing bonds do not stretch either, to first order. The partner self-stress is a constant tension in the same filament: on every site two equal and opposite pulls cancel.

An $L\times L$ periodic lattice has $L$ filaments in each direction. Their $3L$ modes are independent, because each uses its own set of projections. The count in $\mathbf q$ agrees: each line contains $L$ allowed points and the three lines share only $\Gamma$, so

$$
\sum_{\mathbf q}N_0(\mathbf q)=3(L-1)+3=3L .
$$

For $L=6$ this is 18, the number that the plain count missed. The filament modes therefore span all the zero modes.

At $\Gamma$, the projections on the three directions can take any constant values $p_1,p_2,p_3$. A translation by $\mathbf c$ has $p_i=\mathbf c\cdot\mathbf e_i$, whose sum is zero. The third mode can be taken as $p_1=p_2=p_3=1$. For site $A$ this means $\mathbf u_A=-2\mathbf e_2$, since $-2\mathbf e_2\cdot\mathbf e_1=-2\mathbf e_2\cdot\mathbf e_3=1$. The vector from the centre of triangle $ABC$ to $A$ is $-\ell(2\mathbf e_1+\mathbf e_2)/3$, which is perpendicular to $\mathbf e_2$. By threefold symmetry the triangle rotates rigidly. The adjoining triangle at $A$ has its centre on the opposite side, so it rotates in the opposite sense.

### Limit of small amplitude

Let a filament move with amplitude $\eta$ along its length. Its neighbouring sites acquire a relative transverse displacement $2\eta/\sqrt3$. A crossing bond has one end displaced transversely by $\eta\sqrt{1+1/3}=2\eta/\sqrt3$. By (1), both kinds of bond stretch by

$$
\frac{1}{2\ell}\,\frac{4\eta^2}{3}=\frac{2\eta^2}{3\ell}
$$

to leading order. A filament has $2L$ bonds of its own and $4L$ crossing bonds. For $L=6$ the program finds 36 stretched bonds with a mean stretch of $0.6667\,\eta^2/\ell$. Zero frequency is thus a statement about the quadratic energy; this displacement pattern does cost energy at higher order.

## Just beside a line

To see how the zero mode acquires a frequency, take equal masses and springs and move off the line $\theta_1=0$ at a fixed distance from $\Gamma$. The frequencies are $\sqrt{k/m}$ times the singular values of $C$, and the smallest singular value is the inverse of the norm of $C^{-1}$.

The matrix $T_1$ has eigenvectors $(1,1)$ and $(1,-1)$, with eigenvalues $2i\sin(\theta_1/2)$ and $-2\cos(\theta_1/2)$. As $\theta_1\to0$, only the first makes an inverse diverge, because $T_2$ and $T_3$ stay invertible. Let $g$ be the six-component vector with $(1,1)/\sqrt2$ in the first block and zeros elsewhere. Then

$$
C^{-1}=\frac{1}{i\theta_1}\,(P^{-1}g)\,g^T+\text{bounded terms}.
$$

The vector $P^{-1}g$ is (12) divided by $\sqrt2$. The squared norm of (12) is $2(1+1/3)=8/3$, so $|P^{-1}g|=\sqrt{4/3}=2/\sqrt3$. Since $|g|=1$, the norm of $C^{-1}$ approaches $2/(\sqrt3\,|\theta_1|)$. With $\delta q$ the distance from the line, $|\theta_1|=\ell\,\delta q$ and

$$
\omega\simeq\frac{\sqrt3}{2}\sqrt{\frac km}\;\ell\,\delta q .
\tag{13}
$$

The slope is the same at every point of the line except $\Gamma$ and the reciprocal vectors equivalent to it, where (13) does not apply. At 0.3, 0.5 and 1.0 of the way from $\Gamma$ to $M$, the computed slope is $0.866\,\ell\sqrt{k/m}$. The range of $\delta q$ in which (13) holds shrinks towards $\Gamma$, where $T_2$ and $T_3$ also become singular.

## Removing the assumptions

**Straightness.** Rotate alternate triangles by $\pm15^\circ$, keeping the connections and equal bond lengths. The count is still $6-6=0$, but the filaments become zigzags and a constant tension along one leaves a net force at each bend. At the three points tested on $\Gamma$–$M$ there are no zero modes; halfway to $M$ the lowest frequency is $0.232\sqrt{k/m}$. At $\Gamma$ two zero modes and two self-stresses remain.

**No prestress.** Let the natural length of every spring be $\ell_0\ne\ell$, with the lattice cell held fixed. Each bond carries a tension $\tau_0=k(\ell-\ell_0)$, which balances along the straight filaments. Inserting (1) in the spring energy gives, to second order per bond,

$$
\frac k2(\ell-\ell_0)^2+\tau_0\Delta_\parallel+\frac k2\Delta_\parallel^2
+\frac{\tau_0}{2\ell}\Delta_\perp^2 .
$$

The linear terms cancel in the sum because the sites are in equilibrium. The last term is absent from $C^\dagger KC$, so (5) no longer follows, although the rank identity for $C$ itself survives.

If $\tau_0>0$, both quadratic terms must vanish for a zero mode. Then all relative displacements vanish and only the two translations remain. With $\ell_0=0.95\,\ell$ and $L=6$, the lowest other $\omega^2$ is $0.076\,k/m$. If $\tau_0<0$, every former zero mode other than a translation has $\Delta_\parallel=0$ and some $\Delta_\perp\ne0$, hence negative energy. With $\ell_0=1.05\,\ell$, the lowest $\omega^2$ is $-0.300\,k/m$: the straight lattice is unstable.

## Numbers as computed

```
Counts (N0,Ns) at q = 0, b1/2, and a generic q; unequal k and m
honeycomb       dn= 4 nb= 3 dn-nb= 1 (2, 1) (1, 0) (1, 0)
triangular      dn= 2 nb= 3 dn-nb=-1 (2, 3) (0, 1) (0, 1)
kagome          dn= 6 nb= 6 dn-nb= 0 (3, 3) (1, 1) (0, 0)
twisted kagome  dn= 6 nb= 6 dn-nb= 0 (2, 2) (0, 0) (0, 0)
simple cubic    dn= 3 nb= 3 dn-nb= 0 (3, 3) (2, 2) (0, 0)
fcc             dn= 3 nb= 6 dn-nb=-3 (3, 6) (0, 3) (0, 3)
pyrochlore      dn=12 nb=12 dn-nb= 0 (6, 6) (3, 3) (0, 0)
M = (0, 1.81380) 1/l ; K = (2.09440, 0) 1/l
Kagome frequencies in sqrt(k/m)
Gamma      N0=Ns=3  w: 0.0000 0.0000 0.0000 1.7321 1.7321 2.4495
Gamma-M/2  N0=Ns=1  w: 0.0000 0.6180 0.7420 1.6180 1.7321 2.3344
M          N0=Ns=1  w: 0.0000 1.0000 1.1260 1.4142 1.7321 2.1753
K          N0=Ns=0  w: 0.7569 0.7569 1.2247 1.2247 1.9817 1.9817
det D at K = 11.39063 (k/m)^6
Zero mode at Gamma-M/2 (Ax Ay Bx By Cx Cy): 1.0000 -0.5774 1.0000 0.5774 0.0000 0.0000
Slope w/|dq| in l*sqrt(k/m), dq = 1e-04 1/l; formula 0.86603
  at 0.3 of Gamma-M: 0.86603
  at 0.5 of Gamma-M: 0.86603
  at 1.0 of Gamma-M: 0.86603
Twist 15 deg: lowest w at Gamma-M/2 = 0.2316 sqrt(k/m)
Finite L x L kagome lattices: dN, bonds, zero modes, self-stresses
L=4:  96  96 12 12
L=5: 150 150 15 15
L=6: 216 216 18 18
Filament mode, amplitude 1e-03 l: 36 bonds stretched,
  mean stretch/amplitude^2 = 0.6667 1/l
Natural length 0.95 l, L=6: zero modes 2, lowest other w^2 = 0.07594 k/m
Natural length 1.05 l, L=6: lowest w^2 = -0.30000 k/m
```
